# Multiple Scattering of Fast Electrons Measured in Radiation Lengths: test program

```python
"""Multiple-scattering scale of a fast electron.

Result under test (hbar = c = 1):
  <theta^2> = (E_s/(p beta))^2 (x/X0) L_tr/(2 L_rad),
  E_s = m sqrt(4 pi/alpha), useful as a constant when L_tr ~ 2 L_rad.
m, p, beta: electron mass, momentum, speed; Z: nuclear charge number;
a: screening length; R: rms nuclear radius; x: thickness; X0: radiation length;
L_tr, L_rad: logarithms of the transport cross section and of radiation;
t = q^2: squared momentum transfer. Energies are in MeV, lengths in 1/MeV
unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1, j0, j1

alpha = const.fine_structure
m = const.physical_constants["electron mass energy equivalent in MeV"][0]
hbarc = const.hbar * const.c / (const.e * 1e6) * 1e15   # MeV fm
E_s = m * np.sqrt(4 * np.pi / alpha)


def screening_length(Z):
    return 0.5 * (3 * np.pi / 4) ** (2 / 3) / (alpha * m) * Z ** (-1 / 3)


def nuclear_rms_radius(A):
    return np.sqrt(3 / 5) * 1.2 * A ** (1 / 3) / hbarc


def L_point(p, a, beta):
    s = 4 * p**2 * a**2
    return 0.5 * ((1 + 2 * beta**2 / s) * np.log1p(s) - s / (1 + s)
                  - beta**2 - beta**2 / (1 + s))


def L_nucleus(a, R):
    b = R**2 / (3 * a**2)
    return 0.5 * ((1 + b) * np.exp(b) * exp1(b) - 1)


def L_radiation(a):
    return np.log(m * a) + 7 / 12


# Yukawa potential: Fourier transform from its radial integral
mu_test, q_test = 0.7, 1.3
radial = quad(lambda r: np.exp(-mu_test * r) * np.sin(q_test * r) / q_test,
              0, 60, limit=300)[0]
assert abs(radial * (q_test**2 + mu_test**2) - 1) < 1e-8

# Spin factor from explicit Dirac matrices
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
g0 = np.diag([1, 1, -1, -1]).astype(complex)
gs = [np.block([[np.zeros((2, 2)), s], [-s, np.zeros((2, 2))]]) for s in pauli]


def slash(E, vec):
    return E * g0 - sum(v * g for v, g in zip(vec, gs))


p_t, angle_t = 1.7, 1.1
E_t = np.hypot(p_t, 1)
v_in = np.array([0, 0, p_t])
v_out = p_t * np.array([np.sin(angle_t), 0, np.cos(angle_t)])
trace = 0.5 * np.trace((slash(E_t, v_out) + np.eye(4)) @ g0
                       @ (slash(E_t, v_in) + np.eye(4)) @ g0).real
spin = 4 * E_t**2 * (1 - (p_t / E_t) ** 2 * np.sin(angle_t / 2) ** 2)
assert abs(trace / spin - 1) < 1e-12

# Point nucleus: transport cross section by direct angular integration
Z, A, density_cm3, p, thickness = 80, 200, 3e22, 1000.0, 0.1
a, R = screening_length(Z), nuclear_rms_radius(A)
for p_check in (0.5, 5.0):
    E = np.hypot(p_check, m)
    beta = p_check / E

    def transport_integrand(v):
        th = np.exp(v)
        half = np.sin(th / 2) ** 2
        mott = (4 * Z**2 * alpha**2 * E**2 * (1 - beta**2 * half)
                / (4 * p_check**2 * half + a**-2) ** 2)
        return 2 * np.pi * np.sin(th) * 2 * half * mott * th

    direct = quad(transport_integrand, -20, np.log(np.pi), limit=500)[0]
    formula = (4 * np.pi * Z**2 * alpha**2 / (beta * p_check) ** 2
               * L_point(p_check, a, beta))
    assert abs(direct / formula - 1) < 1e-6
beta = p / np.hypot(p, m)
assert abs(L_point(p, a, beta) - (np.log(2 * p * a) - 1)) < 1e-5

# Finite nucleus: keep spin factor and kinematic limit in the integral


def finite_integrand(v):
    t = np.exp(v)
    return (t**2 / (t + a**-2) ** 2 * np.exp(-t * R**2 / 3)
            * (1 - beta**2 * t / (4 * p**2)))


L_direct = 0.5 * quad(finite_integrand, np.log(a**-2) - 30,
                      np.log(4 * p**2), limit=500)[0]
L_tr = L_nucleus(a, R)
L_tr_log = np.log(a / R) + 0.5 * (np.log(3) - np.euler_gamma - 1)
assert abs(L_direct / L_tr - 1) < 1e-3   # neglected terms are O(1/(pR)^2)
assert abs(L_tr - L_tr_log) < 1e-5

# Random walk of directions: mean cosine against the transport exponential
rng = np.random.default_rng(7)
walkers, mean_hits, eps = 200000, 3.0, 0.05
hits = rng.poisson(mean_hits, walkers)
direction = np.tile([0.0, 0.0, 1.0], (walkers, 1))
for step in range(hits.max()):
    active = np.flatnonzero(hits > step)
    d = direction[active]
    v = rng.random(len(active))
    cos_t = 1 - 2 * eps * v / (1 + eps - v)
    sin_t = np.sqrt(np.maximum(0, 1 - cos_t**2))
    phi = 2 * np.pi * rng.random(len(active))
    e1 = np.cross(d, [1.0, 0.0, 0.0])
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(d, e1)
    new = (cos_t[:, None] * d + (sin_t * np.cos(phi))[:, None] * e1
           + (sin_t * np.sin(phi))[:, None] * e2)
    direction[active] = new / np.linalg.norm(new, axis=1)[:, None]
mean_cos_walk = direction[:, 2].mean()
J_walk = 2 * L_point(0.5 / np.sqrt(eps), 1.0, 0.0)
mean_cos_law = np.exp(-mean_hits * 2 * eps * (1 + eps) * J_walk)
assert abs(mean_cos_walk - mean_cos_law) < 0.007   # about five standard errors

# Compton scattering of virtual photons: moments of the radiated fraction y
c_nodes, c_weights = np.polynomial.legendre.leggauss(40)
log_w = np.arange(-25, 35, 0.05)
moments = np.zeros(2)
for c, weight in zip(c_nodes, c_weights):
    recoil = np.exp(log_w) * (1 - c)
    ratio = 1 / (1 + recoil)
    y = recoil / (1 + recoil)
    klein_nishina = np.pi * ratio**2 * (ratio + 1 / ratio - (1 - c**2))
    moments += weight * 0.05 * np.array([np.sum(y * klein_nishina),
                                         np.sum(y**2 * klein_nishina)])
second_moment = 2 * np.pi * quad(
    lambda y: y * (4 / 3 - 4 * y / 3 + y**2), 0, 1)[0]
assert abs(moments[0] / (2 * np.pi) - 1) < 1e-6
assert abs(moments[1] / second_moment - 1) < 1e-6

# Soft radiation: angular integral of the classical current, mass set to one
phi_grid = 2 * np.pi * np.arange(200) / 200
c_grid, w_grid = np.polynomial.legendre.leggauss(100)
C, PHI = np.meshgrid(c_grid, phi_grid, indexing="ij")
k_in = E_t - p_t * C
k_out = E_t - p_t * (np.cos(angle_t) * C
                     + np.sin(angle_t) * np.sqrt(1 - C**2) * np.cos(PHI))
dot = E_t**2 - p_t**2 * np.cos(angle_t)
current = 2 * dot / (k_in * k_out) - 1 / k_in**2 - 1 / k_out**2
current_mean = 0.5 * np.sum(w_grid * current.mean(axis=1))
chi_t = np.arccosh(dot)
assert abs(current_mean / (2 * (chi_t / np.tanh(chi_t) - 1)) - 1) < 1e-8


def soft_log(ma):
    """Soft-photon yield divided by its virtual-photon coefficient."""
    grid = np.arange(-40, 50, 0.02)
    t = np.exp(grid)                         # t in units of m^2
    chi = 2 * np.arcsinh(np.sqrt(t) / 2)
    factor = np.where(chi < 0.02, chi**2 / 3 - chi**4 / 45,
                      chi / np.tanh(chi) - 1)
    emission = 4 * np.pi * (2 / np.pi) * 0.02 * np.sum(
        t * factor / (t + ma**-2) ** 2)
    thomson = 8 * np.pi / 3
    return emission / ((2 / np.pi) * thomson)


assert abs(soft_log(1e4) - (np.log(1e4) + 7 / 12)) < 1e-4
L_rad = L_radiation(a)
L_soft = soft_log(m * a)
assert abs(L_soft - L_rad) < 0.03            # finite ma correction

# Radiation length and effective scale built from the two cross sections
n = density_cm3 * (hbarc * 1e-13) ** 3       # MeV^3
X0 = 1 / (4 * alpha**3 * Z**2 * n * L_rad / m**2)
X0_cm = X0 * hbarc * 1e-13
sigma_tr = 4 * np.pi * Z**2 * alpha**2 * L_direct / (beta * p) ** 2
theta_model = np.sqrt(2 * n * sigma_tr * thickness * X0)
theta_scale = E_s / (p * beta) * np.sqrt(thickness)
E_eff = E_s * np.sqrt(L_tr / (2 * L_rad))
assert abs(theta_model / (E_eff / (p * beta) * np.sqrt(thickness)) - 1) < 1e-3

# Full small-angle distribution of the transverse momentum
log_t = np.linspace(np.log(a**-2) - 15, np.log(120 / R**2), 4000)
t = np.exp(log_t)
strength = n * thickness * X0 * 4 * np.pi * Z**2 * alpha**2 / beta**2
collision_weight = (strength * t / (t + a**-2) ** 2 * np.exp(-t * R**2 / 3)
                    * (log_t[1] - log_t[0]))
collisions = collision_weight.sum()
Q_rms = p * theta_model


def exponent(b):
    return np.sum(collision_weight * (1 - j0(b * np.sqrt(t))))


b_small = 0.01 * R
assert abs(4 * exponent(b_small) / b_small**2 / Q_rms**2 - 1) < 2e-3
b_grid = np.linspace(0, 12, 601)             # in units of 1/Q_rms
damping = np.exp(-np.array([exponent(b / Q_rms) for b in b_grid]))


def fraction_inside(u):
    f = u * j1(b_grid * u) * damping
    return (f.sum() - 0.5 * (f[0] + f[-1])) * (b_grid[1] - b_grid[0])


core = brentq(lambda u: fraction_inside(u) - (1 - np.exp(-1)), 0.3, 1.5)
assert 0.7 < core < 0.97                     # a Gaussian would give one

print(f"electron mass m = {m:.6f} MeV")
print(f"1/alpha = {1/alpha:.4f}")
print(f"E_s = {E_s:.3f} MeV")
print(f"E_s/sqrt(2), one plane = {E_s/np.sqrt(2):.3f} MeV")
print(f"Z = {Z}, A = {A}, n = {density_cm3:.1e} cm^-3")
print(f"p = {p:.1f} MeV, x/X0 = {thickness:.2f}")
print(f"screening length a = {a*hbarc:.1f} fm")
print(f"rms nuclear radius R = {R*hbarc:.3f} fm")
print(f"1/(m^2 a) = {hbarc/(m**2*a):.3f} fm")
print(f"p R = {p*R:.2f}")
print(f"m^2 a = {m**2*a:.2f} MeV")
print(f"Z alpha = {Z*alpha:.3f}")
print(f"ln(a/R) = {np.log(a/R):.4f}")
print(f"L_tr, finite nucleus = {L_tr:.4f}")
print(f"L_tr, direct integral = {L_direct:.4f}")
print(f"ln(m a) = {np.log(m*a):.4f}")
print(f"L_rad = {L_rad:.4f}")
print(f"L_rad, soft integral = {L_soft:.4f}")
print(f"L_tr/(2 L_rad) = {L_tr/(2*L_rad):.4f}")
print(f"radiation length X0 = {X0_cm:.4f} cm")
print(f"transport cross section = {sigma_tr*hbarc**2:.4f} fm^2")
print(f"effective scale = {E_eff:.3f} MeV")
print(f"rms angle from E_s = {1e3*theta_scale:.3f} mrad")
print(f"rms angle from model = {1e3*theta_model:.3f} mrad")
print(f"mean number of collisions = {collisions:.0f}")
print(f"radius holding 1-1/e, over rms = {core:.4f}")
print(f"radius holding 1-1/e = {1e3*core*theta_model:.3f} mrad")
print(f"fraction inside rms angle = {fraction_inside(1.0):.4f}")
print(f"Gaussian fraction inside rms = {1-np.exp(-1):.4f}")
print(f"random walk mean cosine = {mean_cos_walk:.4f}")
print(f"transport law mean cosine = {mean_cos_law:.4f}")
for charge, mass_number in ((10, 20), (30, 65), (80, 200)):
    a_i, R_i = screening_length(charge), nuclear_rms_radius(mass_number)
    Lt, Lr = L_nucleus(a_i, R_i), L_radiation(a_i)
    scale = E_s * np.sqrt(Lt / (2 * Lr))
    assert abs(scale / E_s - 1) < 0.05
    print(f"Z={charge}, A={mass_number}: L_tr={Lt:.3f}, "
          f"2L_rad={2*Lr:.3f}, scale={scale:.2f} MeV")
point_scales = []
for p_i in (20.0, 100.0, 1000.0, 10000.0):
    Lp = L_point(p_i, a, p_i / np.hypot(p_i, m))
    point_scales.append(E_s * np.sqrt(Lp / (2 * L_rad)))
    print(f"point nucleus, p={p_i:.0f} MeV: L_tr={Lp:.3f}, "
          f"scale={point_scales[-1]:.2f} MeV")
assert point_scales[-1] / point_scales[0] > 1.2
p_match = np.exp(2 * L_rad + 1) / (2 * a)
print(f"point nucleus gives E_s at p = {p_match:.1f} MeV")
print("all assertions hold")
```

Running it gives:

```
electron mass m = 0.510999 MeV
1/alpha = 137.0360
E_s = 21.205 MeV
E_s/sqrt(2), one plane = 14.994 MeV
Z = 80, A = 200, n = 3.0e+22 cm^-3
p = 1000.0 MeV, x/X0 = 0.10
screening length a = 10873.0 fm
rms nuclear radius R = 5.436 fm
1/(m^2 a) = 13.715 fm
p R = 27.55
m^2 a = 14.39 MeV
Z alpha = 0.584
ln(a/R) = 7.6010
L_tr, finite nucleus = 7.3617
L_tr, direct integral = 7.3612
ln(m a) = 3.3378
L_rad = 3.9211
L_rad, soft integral = 3.9226
L_tr/(2 L_rad) = 0.9387
radiation length X0 = 0.5731 cm
transport cross section = 1.2276 fm^2
effective scale = 20.545 MeV
rms angle from E_s = 6.706 mrad
rms angle from model = 6.497 mrad
mean number of collisions = 8704
radius holding 1-1/e, over rms = 0.8823
radius holding 1-1/e = 5.732 mrad
fraction inside rms angle = 0.7161
Gaussian fraction inside rms = 0.6321
random walk mean cosine = 0.5178
transport law mean cosine = 0.5174
Z=10, A=20: L_tr=8.822, 2L_rad=9.229, scale=20.73 MeV
Z=30, A=65: L_tr=8.063, 2L_rad=8.496, scale=20.66 MeV
Z=80, A=200: L_tr=7.362, 2L_rad=7.842, scale=20.55 MeV
point nucleus, p=20 MeV: L_tr=6.698, scale=19.60 MeV
point nucleus, p=100 MeV: L_tr=8.308, scale=21.83 MeV
point nucleus, p=1000 MeV: L_tr=10.610, scale=24.67 MeV
point nucleus, p=10000 MeV: L_tr=12.913, scale=27.21 MeV
point nucleus gives E_s at p = 62.8 MeV
all assertions hold
```
